# Charge transfer in CIS and TDHF: the distance law and the offset

**Q:** I have a donor D and an acceptor A far apart, and I want the energy to move one electron from D to A. Electrostatics says the energy should fall as $-e^2/(4\pi\varepsilon_0R)$ when the two approach. Does Hartree-Fock response theory know this?

**A:** We can find out from its equations. Take a closed-shell ground state, fixed nuclei and real orthonormal orbitals with Hartree-Fock energies $\varepsilon_p$. Indices $i,j$ are occupied and $a,b$ are virtual. Write

$$(pq|rs)=\frac{e^2}{4\pi\varepsilon_0}\iint\frac{\phi_p(\mathbf r)\phi_q(\mathbf r)\,\phi_r(\mathbf r')\phi_s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r' .$$

Each spin has a density matrix $P$. If every occupied orbital obeys $i\hbar\dot\phi=F\phi$, then $i\hbar\dot P=[F,P]$, which is time-dependent Hartree-Fock (TDHF). For a singlet excitation both spins change equally, by $\delta P$. Since $P^2=P$, to first order $P_0\,\delta P+\delta P\,P_0=\delta P$. This forces the occupied-occupied and virtual-virtual blocks of $\delta P$ to vanish. The remaining elements obey

$$i\hbar\,\delta\dot P_{ai}=(\varepsilon_a-\varepsilon_i)\delta P_{ai}+\delta F_{ai},\qquad
i\hbar\,\delta\dot P_{ia}=-(\varepsilon_a-\varepsilon_i)\delta P_{ia}-\delta F_{ia}.$$

The signs of $\delta F$ come from $[\delta F,P_0]$, because $P_0$ is 1 on $i$ and 0 on $a$.

The Fock operator contains a Coulomb part, fed by both spins, and an exchange part, fed by one spin with a minus sign:

$$\delta F_{pq}=\sum_{rs}\left[2(pq|rs)-(pr|sq)\right]\delta P_{rs}.$$

Let the parts of $\delta P_{bj}$ and $\delta P_{jb}$ that oscillate as $e^{-i\omega t}$ have amplitudes $X_{jb}$ and $Y_{jb}$. Inserting $rs=bj$ and $rs=jb$ gives

$$\mathbf A X+\mathbf B Y=\hbar\omega X,\qquad \mathbf B X+\mathbf A Y=-\hbar\omega Y,$$

$$A_{ia,jb}=\delta_{ij}\delta_{ab}(\varepsilon_a-\varepsilon_i)+2(ia|jb)-(ij|ab),$$

$$B_{ia,jb}=2(ia|jb)-(ib|ja).$$

**Q:** And where is CIS in this?

**A:** CIS diagonalizes the Hamiltonian among singly excited determinants. For two excitations of the same spin, the Slater-Condon rules give the orbital-energy term plus $(ia|jb)-(ij|ab)$. For opposite spins they give only $(ia|jb)$. The singlet combination adds the two and yields $\mathbf A$. The triplet combination subtracts them, so $2(ia|jb)$ disappears. CIS is therefore TDHF with $\mathbf B$ removed.

**Q:** Now put $i$ on the donor and $a$ on the acceptor. Which term feels the distance?

**A:** Start with the diagonal element,

$$A_{ia,ia}=\varepsilon_a-\varepsilon_i+2(ia|ia)-(ii|aa).$$

The integral $(ia|ia)$ is the self-repulsion of the product $\phi_i\phi_a$, which vanishes when the orbitals do not overlap. The integral $(ii|aa)$ is the repulsion between $\phi_i^2$ on D and $\phi_a^2$ on A. Each integrates to one, so at large $R$ it tends to $e^2/(4\pi\varepsilon_0R)$, whatever the overlap. Hence, for non-degenerate $i$ and $a$ and negligible overlap,

$$E_{\rm CT}(R)=\varepsilon_a-\varepsilon_i-\frac{e^2}{4\pi\varepsilon_0R}+\text{terms of higher order in }1/R .$$

The $-1/R$ term comes from $-(ij|ab)$, which is the response of the exchange operator. The singlet and triplet differ by $2(ia|ia)$ here, so they become degenerate.

**Q:** That puzzles me. I think of exchange as needing overlap, and of hole-electron attraction as plain Coulomb.

**A:** The value of the integral is indeed a plain Coulomb energy. "Exchange" describes which operator it came from. In the exchange operator the density matrix sits between two points, and a change $\phi_a(\mathbf r)\phi_i(\mathbf r')$ can pair $\phi_a$ with $\phi_a$ and $\phi_i$ with $\phi_i$. The Coulomb operator sees only the density change $\phi_a(\mathbf r)\phi_i(\mathbf r)$, which is zero everywhere if the orbitals do not overlap.

Orbital energies show why the term is needed. Let $h_{pp}$ be the kinetic plus nuclear-attraction energy of orbital $p$. Then

$$\varepsilon_a=h_{aa}+\sum_j\left[2(aa|jj)-(aj|ja)\right].$$

An electron in $a$ is thus repelled by all electrons of the neutral system, including the one in $i$. After the transfer that electron is no longer in $i$. Subtracting its repulsion, $(ii|aa)$, leaves the attraction of the hole.

**Q:** Could mixing with other excitations spoil the $1/R$ law?

**A:** Sort the couplings in $\mathbf A$ by where $j$ and $b$ sit. The term $2(ia|jb)$ always contains $\phi_i\phi_a$ and drops out. The term $-(ij|ab)$ needs $j$ on D and $b$ on A. Local excitations and the reverse transfer A→D therefore decouple.

Other D→A transfers remain. If $b\ne a$, the density $\phi_a\phi_b$ carries no net charge, because the orbitals are orthogonal. Its leading moment is a dipole, unless symmetry forbids one. With $j=i$ the coupling is therefore at most charge-dipole and falls as $R^{-2}$ or faster. The same holds for $j\ne i$, $b=a$. Between non-degenerate levels this lowers or raises the energy in second order, by a term that falls as $R^{-4}$ or faster.

**Q:** So what is the first correction to $1/R$?

**A:** It is electrostatic. Let $\rho_D,\rho_A$ be the charge densities of the neutrals, $h=+e\phi_i^2$ the added hole and $n=-e\phi_a^2$ the added electron. Denote the Coulomb interaction of two densities by $U$. With unpolarized fragment orbitals, the presence of the partner shifts $\varepsilon_a$ by $U(\rho_D,n)$ and $-\varepsilon_i$ by $U(h,\rho_A)$, while $-(ii|aa)=U(h,n)$. Their sum is

$$U(\rho_D,n)+U(h,\rho_A)+U(h,n)=U(\rho_D+h,\rho_A+n)-U(\rho_D,\rho_A).$$

This is the interaction of the two frozen ions minus that of the neutrals. The ions have charges $+e$ and $-e$. Let $\mu_D$ and $\mu_A$ be the components of their dipoles along the axis pointing from D to A. Because the ions are charged, their moments depend on the origin, so take each about the point from which $R$ is measured. The charge-dipole term is $-e(\mu_D+\mu_A)/(4\pi\varepsilon_0R^2)$. If this sum vanishes, the correction begins at $R^{-3}$ or later. With $\Theta$ the axial quadrupole $\int\rho\,(3z^2-r^2)/2$, the charge-quadrupole part is

$$\frac{e\left[\Theta(A^-)-\Theta(D^+)\right]}{4\pi\varepsilon_0R^3}.$$

Dipole-dipole terms and the polarization of one neutral by the other's dipole could also enter at this order. They drop out in the example below, because planar BH₃ has no dipole and its threefold symmetry forbids a first-order level shift by an in-plane field.

**Q:** Does TDHF improve on CIS here? It has the extra matrix.

**A:** Very little at long range. In $B_{ia,jb}$ the term $2(ia|jb)$ vanishes again, but $-(ib|ja)$ survives if $b$ is on D and $j$ is on A. So $\mathbf B$ couples the transfer D→A to the transfer A→D. Both $\phi_i\phi_b$ and $\phi_j\phi_a$ are chargeless, so the coupling is at most dipole-dipole and falls as $R^{-3}$ or faster. Solving the second TDHF equation for $Y$ and inserting it in the first gives

$$Y=-(\hbar\omega+\mathbf A)^{-1}\mathbf B X,\qquad
\left[\mathbf A-\mathbf B(\hbar\omega+\mathbf A)^{-1}\mathbf B\right]X=\hbar\omega X .$$

The correction contains $\mathbf B$ twice. For a stable ground state it is negative and of order $R^{-6}$. The constant and the $1/R$ term are those of CIS.

**Q:** Show me numbers for a real pair.

**A:** Take NH₃ as donor and BH₃ as acceptor in the cc-pVDZ basis, with the NH₃ dipole and the BH₃ plane both perpendicular to the axis and $R$ the N–B distance. The isolated molecules give $\varepsilon_i=-11.390$ eV and $\varepsilon_a=1.893$ eV, so the gap is $1.893+11.390=13.283$ eV. At 40 Å the Coulomb energy is 0.360 eV, and the formula predicts

$$13.283-0.360=12.923\ \text{eV}.$$

Diagonalizing the full CIS matrix of the combined system also gives 12.923 eV. At 10 Å the prediction is $13.283-1.440=11.843$ eV and CIS gives 11.832 eV. The difference of $-11$ meV is the higher-order part. The $R^{-3}$ coefficient extracted from CIS at the two largest distances is $-2.27$ hartree bohr³, and the quadrupoles of the frozen ions give the same value to these digits.

To isolate the cause, keep the Hartree-Fock orbitals but multiply the exchange part of the response by a fraction $c$. Between 40 and 80 Å the coefficient of $e^2/(4\pi\varepsilon_0R)$ is then:

| $c$ | coefficient |
|---|---|
| 0 | 0.000 |
| 0.25 | −0.250 |
| 1 | −1.001 |

Without exchange response the attraction is gone. With a quarter of it, a quarter of the attraction remains.

TDHF lies below CIS by 0.595 µeV at 10 Å and by 0.0090 µeV at 20 Å. The ratio is about 66, close to the $2^6=64$ of an $R^{-6}$ law. When the coupling between the two transfer directions is deleted from $\mathbf B$, the shift at 10 Å falls to 0.00003 µeV in magnitude, which identifies its source. The numerical check asserts each of these distance laws.

**Q:** The slope is right, then. But is 13.28 eV the right energy at infinite separation?

**A:** Compare it with the exact limit. Define the cost $W$ of making an ion as the energy of the ion minus that of the neutral, at fixed nuclei. For the donor $W_D$ is the ionization energy. For the acceptor $W_A$ is minus the electron affinity. Energies of separated fragments add, so the exact transfer energy tends to $W_D+W_A-e^2/(4\pi\varepsilon_0R)$.

CIS and TDHF put $-\varepsilon_i$ and $\varepsilon_a$ in place of these costs. Removing one electron from $i$ without changing any orbital takes away

$$h_{ii}+\sum_j\left[2(ii|jj)-(ij|ji)\right]=\varepsilon_i .$$

The $j=i$ term equals $(ii|ii)$, the repulsion from the electron of opposite spin, so there is no self-interaction. The frozen cost is therefore $-\varepsilon_i$. Adding an electron to $a$ costs $\varepsilon_a$ in the same way.

For each fragment (from here on $\rho$ denotes an energy, no longer a charge density), split the error of the frozen cost into

$$\rho=W^{\rm frozen}-W^{\rm SCF},\qquad \kappa=W^{\rm SCF}-W^{\rm exact},$$

where $W^{\rm SCF}$ uses the unrestricted Hartree-Fock energy of the ion with its own optimized orbitals, and the same closed-shell Hartree-Fock energy of the neutral that enters $W^{\rm frozen}$. The intermediate costs cancel in the sum, so the asymptotic error is

$$\Delta=(\varepsilon_a-\varepsilon_i)-(W_D+W_A)=\rho_D+\rho_A+\kappa_D+\kappa_A .$$

**Q:** Are all four terms positive? I was told that CIS overestimates because it lacks relaxation and correlation.

**A:** That is too simple. The relaxation terms cannot be negative: the frozen ion is one trial determinant, and optimizing the orbitals can only lower its energy.

Correlation is different. Let $C=E^{\rm HF}-E^{\rm exact}\ge0$ be the size of the correlation energy. Then

$$\kappa=C_{\rm ion}-C_{\rm neutral}.$$

A cation has fewer electron pairs, which favours $C_{\rm ion}<C_{\rm neutral}$ and $\kappa_D<0$; this is the case for both donors below. Neglecting correlation then makes ionization look too cheap and opposes the overestimate. An anion has more pairs, which favours $\kappa_A>0$, but the added electron also occupies an orbital into which pairs could have been excited. The sign is not fixed in general. CIS and TDHF overestimate the limit when the sum of the four terms is positive.

**Q:** Which terms win for NH₃ and BH₃?

**A:** With CCSD(T) in the same basis as the reference, the costs in eV are:

| | frozen | SCF | CCSD(T) | $\rho$ | $\kappa$ |
|---|---|---|---|---|---|
| NH₃ → NH₃⁺ | 11.39 | 9.19 | 10.31 | 2.20 | −1.12 |
| BH₃ → BH₃⁻ | 1.89 | 1.26 | 0.76 | 0.63 | 0.50 |

The error is

$$\Delta=2.20+0.63-1.12+0.50=2.21\ \text{eV},$$

from the rounded entries; the unrounded terms give 2.215 eV, or about 214 kJ/mol. This is 20% of the reference limit, $10.31+0.76=11.07$ eV. With one more digit kept, relaxation contributes $+2.839$ eV and correlation $-0.624$ eV. The overestimate here is due to missing relaxation, and the neglect of correlation reduces it.

**Q:** CIS mixes many excitations. Why can't it relax the ions by itself?

**A:** Relaxation means that the other electrons adjust to the transfer. Relative to the determinant with $i\to a$, a small adjustment of any remaining electron, in an occupied orbital $j$ (including the electron left behind in $i$), adds determinants with $j\to b$ as well. Relative to the ground state these are double excitations, which CIS does not contain. It can reshape the transferred electron or the hole, but those couplings decay at least as fast as $R^{-2}$, so they do nothing at infinite separation. The $\mathbf B$ matrix does not help either, since its effect decays as $R^{-6}$.

A direct comparison confirms the size. Build one determinant of the combined system from the separately optimized ions. At 40 Å its energy above the Hartree-Fock ground state is 10.08 eV, against 12.92 eV for CIS. The difference of 2.84 eV is the total relaxation. This determinant has the same $1/R$ attraction, so the offset and the slope are separate matters. It lies below the correlated estimate, $11.07-0.36=10.71$ eV, because it omits the net correlation contribution.

**Q:** Can the error actually change sign?

**A:** Yes, within a finite-basis model. For Be as donor and H₂ as acceptor, with full configuration interaction in cc-pVDZ as the reference, the terms are $\rho_D=0.33$, $\kappa_D=-1.21$, $\rho_A=0.18$ and $\kappa_A=0.08$ eV. Their sum is

$$0.33-1.21+0.18+0.08=-0.62\ \text{eV}.$$

CIS and TDHF now underestimate the limit, because the correlation lost on ionizing Be outweighs everything else.

**Q:** May I compare these limits with a measurement?

**A:** Not directly. Both acceptor costs are positive at the reference level, so in this basis neither anion is stable against losing its electron. This basis has no diffuse functions, so it does not decide whether an anion is bound in a complete basis. A larger basis lets the added electron spread out. If the anion remains unbound, the electron leaves and the level dissolves into a continuum. If the anion becomes bound, its cost turns negative. Either way the acceptor costs depend strongly on the basis. The numbers compare methods within one basis, where the comparison is well defined.

At shorter range two further effects matter. Each ion polarizes the other, which changes the energy at order $R^{-4}$, and CIS captures only the part carried by the transferred electron and the hole. Once the orbitals overlap, $(ia|ia)$ and the coupling to local excitations return, and the asymptotic formula no longer applies.

## Computed results

```
Basis: cc-pvdz | NH3 donor, BH3 acceptor
NH3: H offset along axis 0.38 angstrom, from axis 0.94 angstrom
BH3: planar, B-H 1.19 angstrom; H2: H-H 0.74 angstrom
eps_i (NH3 HOMO) = -11.3901 eV
eps_a (BH3 LUMO) = 1.8929 eV
orbital gap eps_a - eps_i = 13.2830 eV
R = 10 angstrom: e^2/(4 pi eps0 R) = 1.43996 eV, (ii|aa) = 1.45269 eV
   CIS = 11.83214 eV, TDHF = 11.83214 eV, no exchange kernel = 13.28656 eV
   CIS - gap + e^2/(4 pi eps0 R) = -10.8689 meV, relaxed-ion determinant = 8.99964 eV
R = 20 angstrom: e^2/(4 pi eps0 R) = 0.71998 eV, (ii|aa) = 0.72158 eV
   CIS = 12.56174 eV, TDHF = 12.56174 eV, no exchange kernel = 13.28343 eV
   CIS - gap + e^2/(4 pi eps0 R) = -1.2483 meV, relaxed-ion determinant = 9.72330 eV
R = 40 angstrom: e^2/(4 pi eps0 R) = 0.35999 eV, (ii|aa) = 0.36019 eV
   CIS = 12.92283 eV, TDHF = 12.92283 eV, no exchange kernel = 13.28303 eV
   CIS - gap + e^2/(4 pi eps0 R) = -0.1494 meV, relaxed-ion determinant = 10.08374 eV
R = 80 angstrom: e^2/(4 pi eps0 R) = 0.18000 eV, (ii|aa) = 0.18002 eV
   CIS = 13.10296 eV, TDHF = 13.10296 eV, no exchange kernel = 13.28298 eV
   CIS - gap + e^2/(4 pi eps0 R) = -0.0183 meV, relaxed-ion determinant = 10.26379 eV
1/R coefficient, exchange fraction 0.00: 0.0003 (units of e^2/(4 pi eps0))
1/R coefficient, exchange fraction 0.25: -0.2500 (units of e^2/(4 pi eps0))
1/R coefficient, exchange fraction 1.00: -1.0007 (units of e^2/(4 pi eps0))
1/R coefficient, TDHF: -1.0007 (units of e^2/(4 pi eps0))
R^-3 coefficient from CIS = -2.267 hartree bohr^3
R^-3 coefficient from quadrupoles = -2.266 hartree bohr^3
TDHF - CIS at 10 angstrom = -0.5950 micro-eV
TDHF - CIS at 20 angstrom = -0.00900 micro-eV
decay power of TDHF - CIS = 6.047
TDHF - CIS at 10 angstrom, transfer coupling cut = -0.00003 micro-eV
Ion costs W (IP for donor, -EA for acceptor):
NH3 donor: frozen 11.390 eV, Delta-SCF 9.185 eV, CCSD(T) 10.308 eV
   relaxation 2.205 eV, correlation -1.122 eV
BH3 acceptor: frozen 1.893 eV, Delta-SCF 1.258 eV, CCSD(T) 0.760 eV
   relaxation 0.634 eV, correlation 0.498 eV
Be donor: frozen 8.409 eV, Delta-SCF 8.079 eV, FCI 9.290 eV
   relaxation 0.330 eV, correlation -1.211 eV
H2 acceptor: frozen 5.373 eV, Delta-SCF 5.195 eV, FCI 5.112 eV
   relaxation 0.177 eV, correlation 0.083 eV
Be IP by CCSD(T), check against FCI = 9.2897 eV
NH3 -> BH3: reference limit = 11.068 eV
NH3 -> BH3: asymptotic CIS/TDHF error = 2.215 eV = 213.7 kJ/mol
Be -> H2: asymptotic CIS/TDHF error = -0.620 eV
```
